# Valence offset of HfO2 on silicon from core-level photoemission

**Question**

A thin HfO2 film on p-type silicon is studied by X-ray photoemission. Binding energies $B$ are positive and measured from the Fermi level, so an electron level has energy $E=-B$. Measurements on bulk silicon and on a thick HfO2 film give the separations between a core level and the valence-band edge:

- Si 2p to the Si valence edge: $S_{\rm Si}=98.7$ eV
- Hf 4f to the HfO2 valence edge: $S_{\rm Hf}=14.1$ eV

On the thin-film sample, where both materials are visible, the core levels lie at $B_{\rm Si}=99.3$ eV and $B_{\rm Hf}=17.7$ eV. The same spin-orbit component of each core line is used throughout.

The valence offset is $\Delta E_v=E_v^{\rm Si}-E_v^{\rm Hf}$, positive when the HfO2 edge lies below the Si edge.

**(a)** Derive $\Delta E_v$ in terms of the four energies and evaluate it. State why bulk separations may be used at the interface.

**Model answer (a)**

In a bulk sample the separation is the valence-edge energy minus the core energy. With $V=-E_v$ denoting the depth of the valence edge below the Fermi level,

$$S=E_v-E_{\rm core}=-V+B,\qquad\text{so}\qquad V=B-S .$$

An electrostatic potential that hardly varies across an atom or a unit cell adds the same energy to a core state and to a valence state. It moves both levels but leaves $S$ unchanged. The separation can therefore be carried from the bulk sample to the thin film, provided that composition, crystal phase, strain and screening of the photohole are also unchanged.

Applying $V=B-S$ on each side gives

$$V_{\rm Si}=99.3-98.7=0.6\ {\rm eV},\qquad V_{\rm Hf}=17.7-14.1=3.6\ {\rm eV}.$$

Since $E_v=-V$,

$$\Delta E_v=-V_{\rm Si}+V_{\rm Hf}=-(B_{\rm Si}-S_{\rm Si})+(B_{\rm Hf}-S_{\rm Hf}),$$

and collecting terms,

$$\boxed{\Delta E_v=(S_{\rm Si}-S_{\rm Hf})-(B_{\rm Si}-B_{\rm Hf})}$$

$$\Delta E_v=84.6-81.6=3.0\ {\rm eV}.$$

The HfO2 edge is deeper, so a hole in silicon meets a barrier of 3.0 eV.

The interface dipole does not appear explicitly, but it is not ignored. If it lowers all HfO2 levels by $\eta$, then $B_{\rm Hf}$ rises by $\eta$ and so does $\Delta E_v$. The core levels thus record the dipole.

This was tested on a chain of two model crystals, 80 sites each, with one core and one valence orbital per site. The core and valence energies were $-99.0$ and $-1.5$ eV in the first crystal, $-16.0$ and $-3.0$ eV in the second. The valence hoppings were 0.5 and 0.4 eV, with 0.4 eV across the junction; neighbouring core and valence orbitals were coupled by 0.3 eV. Shifting the second crystal by $-0.6$, $-1.0$ and $-1.4$ eV gave offsets of 2.278, 2.678 and 3.078 eV, both from the band edges of the diagonalized junction and from the core-level formula. The shift is imposed as a rigid step and the core levels are read in the middle of each crystal, so the model confirms the signs and bookkeeping of the formula; it does not show that strain, chemistry or screening leave the separations unchanged at a real interface.

**(b)** Take band gaps of 1.12 eV for Si and 5.7 eV for HfO2, both rough values. Find the conduction offset $\Delta E_c=E_c^{\rm Hf}-E_c^{\rm Si}$.

**Model answer (b)**

Each conduction edge lies one gap above its valence edge, $E_c=E_v+E_g$. Therefore

$$\Delta E_c=(E_v^{\rm Hf}+E_g^{\rm Hf})-(E_v^{\rm Si}+E_g^{\rm Si})
=E_g^{\rm Hf}-E_g^{\rm Si}-\Delta E_v .$$

The minus sign before $\Delta E_v$ arises because a deeper HfO2 valence edge also brings its conduction edge down. Numerically,

$$\Delta E_c=5.7-1.12-3.0=1.58\ {\rm eV}\approx1.6\ {\rm eV}.$$

Both offsets are positive, so HfO2 is a barrier to electrons and to holes. An error in the HfO2 gap enters $\Delta E_c$ in full. The gap needed here is the one between free-electron and free-hole band edges; an optical threshold reduced by electron-hole binding would make $\Delta E_c$ too small.

**(c)** Each of the four input energies has an independent standard uncertainty $u=0.05$ eV. Find the uncertainty of $\Delta E_v$. What happens if the insulating sample charges during the measurement?

**Model answer (c)**

The derivatives of $\Delta E_v$ with respect to the four inputs are $+1,-1,-1,+1$. Independent variances add after multiplication by the squares of these derivatives:

$$u^2(\Delta E_v)=4u^2,\qquad u(\Delta E_v)=2u=0.10\ {\rm eV}.$$

This differs from a worst-case bound. If the inputs are merely known to be rounded to 0.1 eV, each may be wrong by up to 0.05 eV, and the four errors can add to 0.20 eV.

Suppose charging shifts the two interface lines by $c_{\rm Si}$ and $c_{\rm Hf}$. Substitution in the result of part (a) changes the offset by

$$-(c_{\rm Si}-c_{\rm Hf})=c_{\rm Hf}-c_{\rm Si}.$$

An equal shift cancels; a difference between the shifts does not. A simulation with independent Gaussian errors of 0.05 eV and a common random shift of standard deviation 0.5 eV gave a spread of 0.100 eV in the offset, in agreement with $2u$.

The common shift still matters for another purpose. It falsifies $V_{\rm Si}$, the position of the silicon edge relative to the Fermi level, and hence any band bending inferred from it. The next part needs a sound Fermi-level reference.

**(d)** Part (a) treated the bands as flat over the depth from which electrons escape. Now let the silicon have acceptor density $N$, fully ionized, at 300 K, with a valence density of states $N_v=3\times10^{19}$ cm$^{-3}$. The Si attenuation length along the surface normal is $\lambda=3.0$ nm. Treat the measured core energy as the centroid of the emission. Use the depletion approximation to find the error in $\Delta E_v$ caused by bending in the silicon, for $N=10^{15}$ and $10^{18}$ cm$^{-3}$. Hold the four measured energies fixed in this comparison.

**Model answer (d)**

Deep in the silicon the valence edge lies $\zeta$ below the Fermi level. For nondegenerate holes, $N=N_v e^{-\zeta/kT}$, hence

$$\zeta=kT\ln(N_v/N).$$

With $kT=0.0259$ eV this gives 0.267 eV at the lower doping and 0.088 eV at the higher. Both are smaller than the measured $V_{\rm Si}=0.6$ eV, so the bands bend down toward the oxide.

Let $x$ be the depth below the silicon surface and $\phi(x)$ the electrostatic potential relative to the bulk. An electron has potential energy $-e\phi$, so positive $\phi$ increases every binding energy by $e\phi$. In the depletion layer the charge density is $-eN$. Poisson's equation and the conditions at the layer's inner edge $W$ are

$$\phi''=\frac{eN}{\varepsilon_{\rm Si}},\qquad \phi(W)=\phi'(W)=0,$$

where $\varepsilon_{\rm Si}$ is the absolute permittivity. Integrating twice,

$$\phi'(x)=-\frac{eN}{\varepsilon_{\rm Si}}(W-x),\qquad
\phi(x)=\frac{eN}{2\varepsilon_{\rm Si}}(W-x)^2 .$$

Writing $\phi_s=\phi(0)$,

$$\phi(x)=\phi_s\left(1-\frac{x}{W}\right)^2,\qquad
W=\sqrt{\frac{2\varepsilon_{\rm Si}\phi_s}{eN}} .$$

Emission from depth $x$ is weighted by $e^{-x/\lambda}/\lambda$. Attenuation in the overlying oxides multiplies all silicon emission equally and cancels from the centroid. The mean potential is

$$\bar\phi=\phi_s\int_0^W\left(1-\frac{x}{W}\right)^2 e^{-x/\lambda}\frac{dx}{\lambda}.$$

One integration by parts gives a boundary term 1 and

$$\frac{\bar\phi}{\phi_s}=1-\frac{2}{W}\int_0^W\left(1-\frac{x}{W}\right)e^{-x/\lambda}dx .$$

A second one gives the remaining integral as $\lambda-(\lambda^2/W)(1-e^{-W/\lambda})$. Thus

$$\frac{\bar\phi}{\phi_s}=1-\frac{2\lambda}{W}+\frac{2\lambda^2}{W^2}\left(1-e^{-W/\lambda}\right).$$

The measured edge is a depth average, so $e\bar\phi=V_{\rm Si}-\zeta$. Since $W$ depends on $\phi_s$, this equation is solved numerically.

At $10^{18}$ cm$^{-3}$ the required mean is $0.6-0.088=0.512$ eV. The solution is $e\phi_s=0.631$ eV and $W=28.6$ nm. Substitution confirms it: $\lambda/W=0.105$, the bracketed ratio is 0.812, and $0.812\times0.631=0.512$ eV. The silicon edge at the surface is therefore deeper than the measured average by

$$\delta_{\rm Si}=e(\phi_s-\bar\phi)=0.119\ {\rm eV}.$$

At $10^{15}$ cm$^{-3}$, $e\phi_s=0.337$ eV and $W=660$ nm, giving $\delta_{\rm Si}=0.003$ eV.

Because $\Delta E_v=V_{\rm Hf}-V_{\rm Si}$, using too small a value of $V_{\rm Si}$ makes the apparent offset too large by $\delta_{\rm Si}$. For $\lambda\ll W$ the error tends to $2\lambda e\phi_s/W$, the surface field times $e\lambda$. In the opposite limit, $\lambda\gg W$, expansion of the exponential gives $\bar\phi/\phi_s\to W/(3\lambda)$: the core line then reports mainly the bulk, and the error approaches the whole bending.

**(e)** The stack contains $t=0.5$ nm of SiO2 below $d=2.0$ nm of HfO2. Relative permittivities are 11.7 for Si, 3.9 for SiO2 and 20 for HfO2. The attenuation length in HfO2 is $\lambda_{\rm H}=2.0$ nm. There is no charge at the internal interfaces or inside the oxides. Find the further error from the oxide fields and the offset that would remain with flat bands.

**Model answer (e)**

With no charge between the silicon surface and the outer oxide surface, the displacement is continuous. Its magnitude equals the depletion charge per area:

$$D=eNW,\qquad F_j=D/\varepsilon_j,$$

where $F_j$ is the field magnitude in layer $j$. The negative depletion charge is balanced by positive charge on the outer surface. At $10^{18}$ cm$^{-3}$ its density is $NW=2.9\times10^{12}$ elementary charges per cm$^2$.

The silicon surface field is 0.442 MV/cm. Multiplication by $11.7/3.9$ and by $11.7/20$ gives 1.325 MV/cm in SiO2 and 0.258 MV/cm in HfO2. The potential continues to rise outward, toward the positive charge, so Hf binding energies are increased relative to their flat-band values.

Let $y$ be the distance above the lower HfO2 face and $z=d-y$ the depth below its outer face. The mean emission depth is

$$\bar z=\frac{\int_0^d z e^{-z/\lambda_{\rm H}}dz}{\int_0^d e^{-z/\lambda_{\rm H}}dz}
=\frac{\lambda_{\rm H}^2-\lambda_{\rm H}(\lambda_{\rm H}+d)e^{-d/\lambda_{\rm H}}}{\lambda_{\rm H}(1-e^{-d/\lambda_{\rm H}})}
=\lambda_{\rm H}-\frac{d}{e^{d/\lambda_{\rm H}}-1}.$$

The mean distance from the lower face is consequently

$$s=d-\bar z=d-\lambda_{\rm H}+\frac{d}{e^{d/\lambda_{\rm H}}-1}=1.164\ {\rm nm}.$$

It tends to $d/2$ for a very thin film, where all depths count equally, and to $d-\lambda_{\rm H}$ for a thick one.

The potential rises linearly in each layer. The total error is

$$\delta=\delta_{\rm Si}+eF_{\rm SiO_2}t+eF_{\rm HfO_2}s .$$

Since 1 MV/cm is 0.1 V/nm, the higher doping gives

$$\delta=0.119+0.1325\times0.5+0.0258\times1.164=0.215\ {\rm eV}.$$

The SiO2 term is 0.066 eV and the HfO2 term 0.030 eV. The flat-band offset is

$$3.0-0.215=2.785\ {\rm eV}\approx2.8\ {\rm eV}.$$

At $10^{15}$ cm$^{-3}$ the terms are 0.0030, 0.0015 and 0.0007 eV. Their sum is 0.005 eV, and the offset remains 3.0 eV to the precision of the data. These are two hypothetical samples with the same core readings. They do not show that doping changes the true offset; they show how differently identical readings must be interpreted.

The approximation can be examined by restoring the hole density in Poisson's equation:

$$\phi''=\frac{eN}{\varepsilon_{\rm Si}}\left(1-e^{-e\phi/kT}\right).$$

A numerical solution at the higher doping, with $\phi_s$ from part (d) and a flat-band offset of 2.785 eV, gives depth-averaged core energies of 99.303 and 17.698 eV. The formula of part (a) then returns 2.995 eV, against the 3.0 eV it should recover.

The small deficit has a calculable cause. Multiplying the equation by $\phi'$ and integrating from the bulk gives

$$(\phi')^2=\frac{2eN}{\varepsilon_{\rm Si}}\left[\phi-\frac{kT}{e}\left(1-e^{-e\phi/kT}\right)\right].$$

At the surface the exponential is negligible, so the field is smaller than in the depletion approximation by the factor $\sqrt{1-kT/(e\phi_s)}=0.98$. A 2% reduction of errors that total 0.215 eV is about 0.004 eV, which accounts for most of the deficit.

**(f)** Estimate two effects left out so far: fixed positive charge of $10^{12}$ elementary charges per cm$^2$ at the Si/SiO2 interface, with the silicon bending held fixed, and the screening of the Hf core hole by the nearby silicon. For the second, use an optical relative permittivity of 4.0 for the oxide.

**Model answer (f)**

Let $Q$ be the fixed charge per area. The outward electric field is $-d\phi/dy$. Gauss's law at the interface reads

$$-\varepsilon_{\rm ox}\phi'_{\rm ox}+\varepsilon_{\rm Si}\phi'_{\rm Si}=Q,$$

with both derivatives taken outward. Hence $\varepsilon_{\rm ox}\phi'_{\rm ox}=D-Q$: positive fixed charge reduces the outward rise of potential. The apparent offset changes by

$$-eQ\left(\frac{t}{\varepsilon_{\rm SiO_2}}+\frac{s}{\varepsilon_{\rm HfO_2}}\right)=-0.034\ {\rm eV}.$$

Negative fixed charge gives the opposite sign. Holding the bending fixed means that the charge on the outer surface adjusts to keep the stack neutral.

For screening, place the core hole, of charge $+e$, in an oxide half-space at distance $r$ from a silicon half-space. Let $\kappa_o$ and $\kappa_s$ be their relative permittivities. In the oxide, add an image of strength $\alpha e$ at the mirror position; in silicon, use a source of strength $\beta e$ at the hole's position. Both potentials carry the prefactor $1/(4\pi\varepsilon_0\kappa_o)$. Continuity of potential and normal displacement requires

$$1+\alpha=\beta,\qquad \kappa_o(1-\alpha)=\kappa_s\beta .$$

Eliminating $\beta$ gives $\alpha=(\kappa_o-\kappa_s)/(\kappa_o+\kappa_s)$. The image is at distance $2r$ from the hole. Because the polarization is induced by the hole itself, its energy is half the charge times the induced potential:

$$U=-\frac{e^2}{16\pi\varepsilon_0\kappa_o r}\,\frac{\kappa_s-\kappa_o}{\kappa_s+\kappa_o}.$$

With $r=t+s=1.66$ nm, $\kappa_o=4.0$ and $\kappa_s=11.7$, $U=-0.027$ eV. In this two-medium model the silicon stabilizes the core hole and lowers the Hf binding energy. By itself this would make the apparent offset too small. The number is only a size estimate: the SiO2 layer is given the optical permittivity of HfO2, although its own is lower, and the outer surface, where the film meets vacuum, is omitted. Both simplifications overstate the stabilization, so the sign of the net shift relative to a thick film is not settled here.

**How the numbers relate to a real gate stack**

A 2 nm HfO2 film on a thin SiO2 interlayer is a realistic gate structure, and measured valence offsets for HfO2 on silicon are roughly 3 eV. The gaps, permittivities and attenuation lengths used here are rough values; the HfO2 gap and permittivity depend on phase and preparation. Real stacks can violate the assumption of charge-free oxides. For the present thicknesses, each $10^{12}$ cm$^{-2}$ of fixed charge at the Si/SiO2 interface moves the apparent offset by about 0.03 eV at fixed silicon bending. The total error from silicon bending and oxide fields at $10^{18}$ cm$^{-3}$, 0.215 eV, is about twice the 0.10 eV reading uncertainty. This figure assumes that the positive charge balancing the depletion layer lies on the outer surface. If it lay instead at the Si/SiO2 interface, the oxide fields would vanish and only the silicon term, 0.119 eV, would remain. The correction also grows roughly as $\sqrt{N}$, its silicon part grows with $\lambda$, and it needs a sound Fermi-level reference for $V_{\rm Si}$. At such doping the bending cannot be ignored, but the size of the correction is known only as well as these inputs and the location of the charge. At $10^{15}$ cm$^{-3}$ it is negligible for the stated energies and charge-free stack. Hole degeneracy moves the bulk Fermi level by just 0.3 meV even at the higher doping. The assumption of full ionization matters more there: for boron, treated as an isolated level 45 meV above the valence edge with a degeneracy factor of 4, incomplete ionization would move the bulk Fermi level by about 10 meV, still small beside the reading uncertainty.

## Computed values

```
Bulk separations Si, HfO2: 98.7, 14.1 eV
Interface core energies Si, Hf: 99.3, 17.7 eV
Difference of bulk separations: 84.6 eV
Difference of interface cores: 81.6 eV
Valence edges below Fermi level: 0.6, 3.6 eV
Valence offset: 3.0 eV
Rough gaps Si, HfO2: 1.12, 5.7 eV
Conduction offset: 1.58 eV
Model junction, dipole -0.6 eV: direct 2.2775, from cores 2.2776 eV
Model junction, dipole -1.0 eV: direct 2.6775, from cores 2.6776 eV
Model junction, dipole -1.4 eV: direct 3.0775, from cores 3.0776 eV
Uncertainty of each input: 0.05 eV
Combined uncertainty: 0.10 eV
Monte Carlo uncertainty: 0.100 eV
Worst rounding error, inputs to 0.1 eV: 0.20 eV
Temperature: 300 K; kT: 0.0259 eV
Thickness SiO2, HfO2: 0.5, 2.0 nm
Attenuation length Si, HfO2: 3.0, 2.0 nm
Relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
Valence density of states: 3.0e+19 cm^-3
Mean Hf emission distance in HfO2: 1.164 nm
Acceptor doping: 1e+15 cm^-3
  Bulk Fermi-to-valence separation: 0.267 eV
  Surface bending: 0.337 eV
  Depletion width: 659.7 nm
  Fields Si, SiO2, HfO2: 0.0102, 0.0306, 0.0060 MV/cm
  Errors Si, SiO2, HfO2: 0.0030, 0.0015, 0.0007 eV
  Total error: 0.005 eV
  Flat-band offset: 2.995 eV
  Simulated cores Si, Hf: 99.300, 17.700 eV
  Offset from simulated cores: 3.000 eV
Acceptor doping: 1e+18 cm^-3
  Bulk Fermi-to-valence separation: 0.088 eV
  Surface bending: 0.631 eV
  Depletion width: 28.6 nm
  Fields Si, SiO2, HfO2: 0.4417, 1.3250, 0.2584 MV/cm
  Errors Si, SiO2, HfO2: 0.1186, 0.0663, 0.0301 eV
  Total error: 0.215 eV
  Flat-band offset: 2.785 eV
  Simulated cores Si, Hf: 99.303, 17.698 eV
  Offset from simulated cores: 2.995 eV
Fixed positive charge considered: 1e+12 cm^-2
Fixed-charge change of apparent offset: -0.034 eV
Degeneracy shift at 1e18 cm^-3: 0.30 meV
Optical permittivity of oxide: 4.0
Core-hole distance from Si: 1.66 nm
Core-hole screening estimate: 0.027 eV
```
